**Tuned range parameter versus chain length: curvature balance in polyenes and in wire and sphere models**

For a long-range-corrected hybrid the curvature \(\kappa=d\varepsilon/df\) of the HOMO with occupation \(f\) and density \(n\) equals \(J_{SR}(\omega)+(n|f_{xc}|n)-R\), where \(J_{SR}\) is the self-repulsion of \(n\) with \(\operatorname{erfc}(\omega r)/r\) and \(R\) is the orbital relaxation, so tuning balances \(J_{SR}\) against \(S=R-(n|f_{xc}|n)\). For a wire of length \(L\), width \(b\) and envelope factor \(p=L\int\lambda^2dx\), \(LJ_{SR}\to p\ln(1+1/\omega^2b^2)\), so \(1/L\) cancels and \(\omega^*\to0\) only if \(LS\) diverges. For LC-LDA/STO-3G polyenes the program asserts the short-range attenuation function against the electron-gas exchange hole, the LDA energy and potential against PySCF and Janak's theorem by quadrature (ethylene), the response curvature against finite differences (butadiene), and that \(\omega^*\) falls while \(S/\int n^2\) and \(L\kappa(0)\) grow. For the wire it asserts the kernel, the autocorrelation, the closed forms of \(LJ\), \(LJ_{SR}\) and its \(\omega\) derivative against quadrature, the weak limit of longitudinal screening, the equipotential spheroid and the dielectric power law; for the sphere it compares real-space and Fourier roots. The output shows \(\omega^*=0.563\), 0.458 and 0.395 bohr\(^{-1}\) for ethylene, butadiene and hexatriene. In the wire model \(\omega^*\) rises to \(\omega_\infty=0.621\) bohr\(^{-1}\) with local screening \(g=0.5\), dips to 0.196 bohr\(^{-1}\) at 60 bohr and returns with polarizability \(\alpha=100\) bohr\(^2\) per length, and decays with slope \(-0.666\) in a medium of dielectric constant 3. A dielectric sphere of radius \(R_s\) gives \(\omega^*R_s=2.024\) for both radii computed.

## Verification by program

```python
# Result under test (atomic units): for a long-range corrected hybrid the curvature
# kappa = d eps_HOMO/df equals J_SR(w) + (n|fxc|n) - R.  Tuning balances J_SR(w) = S with
# S = R - (n|fxc|n).  For a wire L*J_SR -> p ln(1+1/(w b)^2): 1/L cancels, so the tuned w
# falls only where L*S grows, and goes to zero only if L*S diverges.
# f: occupation of spin-up HOMO, n: its density, w: range parameter, J/J_SR: self-repulsion
# of n with 1/r and erfc(wr)/r, R: orbital relaxation, P = int n^2, L: length, b: wire width,
# p = L int n(x)^2 dx, g: local screening constant, alpha: polarizability per length,
# eps: dielectric constant, eta = 1-1/eps, Rc: cavity semi-minor axis.
import numpy as np
from math import factorial
from scipy import constants as cs
from scipy.special import erf, erfc, erfcx, spherical_jn, sici
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.linalg import eigh, toeplitz
from pyscf import gto, dft, scf, ao2mo
from pyscf.dft import libxc

EV = cs.physical_constants['Hartree energy in eV'][0]
ANG = 1e-10/cs.physical_constants['Bohr radius'][0]
SP, GAM = np.sqrt(np.pi), np.euler_gamma
def gl(n, a, c):
    x, w = np.polynomial.legendre.leggauss(n)
    return a+(c-a)*(x+1)/2, w*(c-a)/2

# ---- short-range LDA exchange attenuation F(a), a F', a^2 F'', a = w/(2 kF) ----
def atten(a):
    s = np.clip(a, 1e-12, 1.0); e = np.exp(-0.25/s**2)
    G = SP*erf(0.5/s)+(2*s-4*s**3)*e-3*s+4*s**3
    G1 = -12*s*s*e-3+12*s*s; G2 = -24*s*e-6*e/s+24*s
    d = [1-8/3*s*G, -8/3*s*(G+s*G1), -8/3*s*s*(2*G1+s*G2)]
    x2 = (0.5/np.maximum(a, 1.0))**2; t = np.ones_like(x2); ser = [0*x2, 0*x2, 0*x2]
    for n in range(1, 11):
        t = t*x2
        c = -4/3*(-1)**n*(2/(factorial(n)*(2*n+1))-1/factorial(n+1)-0.5/factorial(n+2))
        ser[0] = ser[0]+c*t; ser[1] = ser[1]-2*n*c*t; ser[2] = ser[2]+2*n*(2*n+1)*c*t
    return [np.where(a < 1, d[i], ser[i]) for i in range(3)]
for a in (0.1, 0.9, 1.5):   # electron-gas exchange hole integrated against erfc
    ref = quad(lambda y: 4*spherical_jn(1, y)**2/y*erfc(2*a*y), 0, 4/a, limit=400)[0]
    assert abs(ref-atten(np.array([a]))[0][0]) < 1e-7

class Polyene:
    def __init__(s, nc):
        c = [np.zeros(2)]
        for i in range(nc-1):
            th = np.pi/6*(-1)**i
            c.append(c[-1]+(1.34, 1.46)[i % 2]*np.array([np.cos(th), np.sin(th)]))
        at = [('C', x) for x in c]
        for i in range(nc):
            u = [(c[j]-c[i])/np.linalg.norm(c[j]-c[i]) for j in (i-1, i+1) if 0 <= j < nc]
            if len(u) == 2: hs = [-(u[0]+u[1])]
            else:
                o = np.array([-u[0][1], u[0][0]])
                hs = [-0.5*u[0]+sg*np.sqrt(0.75)*o for sg in (1, -1)]
            at += [('H', c[i]+1.09*h) for h in hs]
        s.L = np.linalg.norm(c[-1]-c[0])*ANG
        m = s.mol = gto.M(atom=[(k, (x[0]*ANG, x[1]*ANG, 0.0)) for k, x in at],
                          unit='Bohr', basis='sto-3g', verbose=0)
        n = s.n = m.nao_nr()
        pi = np.array(['pz' in l for l in m.ao_labels()])
        s.mask = (pi[:, None] == pi[None, :])*1.0
        s.blk = [np.where(~pi)[0], np.where(pi)[0]]
        ns = len(s.blk[0]); s.H = ns+nc//2-1
        s.occ = np.zeros(n); s.occ[:m.nelectron//2-nc//2] = 1; s.occ[ns:s.H+1] = 1
        s.S = m.intor('int1e_ovlp'); s.h = m.intor('int1e_kin')+m.intor('int1e_nuc')
        s.eri = ao2mo.restore(1, m.intor('int2e', aosym='s8'), n).reshape(n*n, n*n)
        gr = s.grids = dft.gen_grid.Grids(m); gr.atom_grid = (30, 86); gr.build()
        z = gr.coords[:, 2]; keep = (z > -1e-9) & (abs(gr.weights) > 1e-16)  # mirror plane
        s.wt = (gr.weights*np.where(z > 1e-9, 2.0, 1.0))[keep]
        s.ao = np.ascontiguousarray(m.eval_gto('GTOval_sph', gr.coords[keep]))
        d0 = scf.hf.init_guess_by_minao(m)*s.mask/2
        s.cache = {1.0: [d0, d0]}
    def set_w(s, w):
        s.w, n = w, s.n
        if w == 0: s.kl = None; return
        with s.mol.with_range_coulomb(w): e = s.mol.intor('int2e', aosym='s8')
        s.kl = ao2mo.restore(1, e, n).transpose(0, 2, 1, 3).reshape(n*n, n*n).copy()
    def J(s, D): return (s.eri@D.ravel()).reshape(s.n, s.n)
    def K(s, D): return 0*D if s.kl is None else (s.kl@D.ravel()).reshape(s.n, s.n)
    def rho(s, D): return np.einsum('pi,pi->p', s.ao@D, s.ao)
    def mat(s, v): return s.ao.T@(s.ao*(s.wt*v)[:, None])*s.mask
    def xc(s, D, deriv):
        r = np.array([np.maximum(s.rho(d), 1e-20) for d in D])
        ec, vc, fc = libxc.eval_xc(',LDA_C_PW', r, spin=1, deriv=deriv)[:3]
        F, F1, F2 = atten(s.w/(2*np.cbrt(6*np.pi**2*r)))
        C = -1.5*np.cbrt(3/(4*np.pi)); r3 = np.cbrt(r)
        E = s.wt@(ec*r.sum(0)+(C*r*r3*F).sum(0))
        v = C*r3*(4*F-F1)/3+vc[0].T
        if deriv < 2: return E, v
        fx = C/r3**2*(4*F-4*F1+F2)/9; fc = fc[0].T
        return fx[0]+fc[0], fc[1], fx[1]+fc[2]
    def fock(s, D):
        E, v = s.xc(D, 1); T = D[0]+D[1]; J = s.J(T); K = [s.K(d) for d in D]
        E += np.sum(T*(s.h+J/2))-0.5*sum(np.sum(d*k) for d, k in zip(D, K))
        return np.array([s.h+J-K[i]+s.mat(v[i]) for i in (0, 1)]), E+s.mol.energy_nuc()
    def diag(s, F):
        C = np.zeros((s.n, s.n)); e = np.zeros(s.n); o = 0
        for bl in s.blk:
            ix = np.ix_(bl, bl); k = len(bl)
            e[o:o+k], C[bl, o:o+k] = eigh(F[ix], s.S[ix]); o += k
        return e, C
    def scf(s, f, tol=1e-6):
        oa = s.occ.copy(); oa[s.H] = f
        def dens(F):
            C = [s.diag(x)[1] for x in F]
            return [(C[0]*oa)@C[0].T, (C[1]*s.occ)@C[1].T]
        D = dens(s.fock(s.cache.get(f, s.cache[1.0]))[0]); Fs, Es = [], []
        for it in range(80):
            F, E = s.fock(D)
            er = np.array([x@d@s.S-s.S@d@x for x, d in zip(F, D)]).ravel()
            if abs(er).max() < tol:
                s.cache[f] = D; s.e, s.C = s.diag(F[0]); return E, s.e[s.H]
            Fs = (Fs+[F])[-6:]; Es = (Es+[er])[-6:]; k = len(Fs)
            B = np.array(Es)@np.array(Es).T
            M = np.ones((k+1, k+1)); M[:k, :k] = B/B.diagonal().max(); M[k, k] = 0
            rhs = np.zeros(k+1); rhs[k] = 1
            c = np.linalg.lstsq(M, rhs, rcond=1e-14)[0][:k]
            D = dens(np.tensordot(c, np.array(Fs), 1))
        raise RuntimeError('SCF not converged')
    def response(s):     # call directly after scf(1.0)
        fa, fab, fb = s.xc(s.cache[1.0], 2)
        def dF(D):
            r = [s.rho(d) for d in D]; J = s.J(D[0]+D[1])
            return [J-s.K(D[0])+s.mat(fa*r[0]+fab*r[1]), J-s.K(D[1])+s.mat(fab*r[0]+fb*r[1])]
        o = s.occ > 0; Co, Cv = s.C[:, o], s.C[:, ~o]
        gap = s.e[~o][:, None]-s.e[o][None, :]
        c = s.C[:, s.H]; d0 = np.outer(c, c); nH = s.rho(d0)
        ov = lambda F: np.array([Cv.T@x@Co for x in F])
        def A(u):
            t = [Cv@x@Co.T for x in u]
            return gap*u+ov(dF([x+x.T for x in t]))
        bv = ov(dF([d0, 0*d0])); u = 0*bv; r = bv.copy(); z = r/gap; d = z.copy(); rz = np.sum(r*z)
        for it in range(60):
            Ad = A(d); al = rz/np.sum(d*Ad); u += al*d; r -= al*Ad
            if abs(r).max() < 1e-6: break
            z = r/gap; rn = np.sum(r*z); d = z+rn/rz*d; rz = rn
        J = c@s.J(d0)@c; Jsr = J-c@s.K(d0)@c; fx = s.wt@(fa*nH*nH); R = 2*np.sum(bv*u)
        return dict(J=J, Jsr=Jsr, f=fx, R=R, k=Jsr+fx-R, P=s.wt@(nH*nH))
    def miss(s, w):      # eps_HOMO + IP; leaves the neutral solution in place
        s.set_w(w)
        if 0.0 in s.cache: E0 = s.scf(0.0)[0]; E1, e = s.scf(1.0)
        else: s.scf(1.0); E0 = s.scf(0.0)[0]; E1, e = s.scf(1.0)
        s.ip = E0-E1
        return e+s.ip

print(f"1 hartree = {EV:.4f} eV, 1 angstrom = {ANG:.5f} bohr")
print("LC-LDA/STO-3G, C=C 1.34, C-C 1.46, C-H 1.09 angstrom, 120 deg, grid (30,86)")
res, w0 = [], 0.5
for name, nc in (('ethylene', 2), ('butadiene', 4), ('hexatriene', 6)):
    m = Polyene(nc); m.set_w(0.0); E1, e1 = m.scf(1.0); lda = m.response()
    Dt = 2*m.cache[1.0][0]
    assert abs(m.wt@m.rho(Dt)/m.mol.nelectron-1) < 1e-3
    if nc == 2:
        _, ex, vx = dft.numint.NumInt().nr_rks(m.mol, m.grids, 'SLATER,LDA_C_PW', Dt)
        E, v = m.xc(m.cache[1.0], 1)
        assert abs(E-ex) < 1e-6 and abs(m.mat(v[0])-vx).max() < 1e-6
        E0 = m.scf(0.0)[0]
        fs, ws = gl(3, 0, 1); jan = sum(q*m.scf(f)[1] for f, q in zip(fs, ws))
        assert abs(jan-(E1-E0)) < 2e-4
        assert abs((e1+E0-E1)/(lda['k']/2)-1) < 0.15
        print(f"ethylene w=0: E(1)-E(0) = {E1-E0:.5f}, int eps df = {jan:.5f} hartree")
        print(f"  eps(1) = {e1:.5f}, eps+IP = {e1+E0-E1:.5f}, kappa/2 = {lda['k']/2:.5f} hartree")
    a, c = w0, 0.85*w0; ga, gc = m.miss(a), m.miss(c)
    for it in range(10):
        if abs(gc) < 2e-5: break
        nw = min(max(c-gc*(c-a)/(gc-ga), 0.05), 3.0); a, ga = c, gc; c = nw; gc = m.miss(c)
    assert abs(gc) < 2e-5
    w0 = c
    if nc == 4: m.scf(1.0, 1e-8)
    assert m.e[m.H] >= m.e[m.occ > 0].max()
    t = m.response(); S = t['R']-t['f']
    if nc == 4:
        h = 0.02; e = [m.e[m.H]]+[m.scf(1-k*h, 1e-8)[1] for k in (1, 2)]
        fd = (3*e[0]-4*e[1]+e[2])/(2*h)
        assert abs(fd-t['k']) < 3e-4
        print(f"butadiene kappa check: response {t['k']:.5f}, finite diff {fd:.5f} hartree")
    assert t['R'] > 0 and abs(t['k']) < 0.2*lda['k'] and SP/2*lda['k'] < w0
    res.append((w0, S/t['P'], m.L*lda['k'], lda['k']))
    print(f"{name}: L = {m.L:.3f} bohr, w* = {w0:.4f} 1/bohr, 1/w* = {1/w0:.3f} bohr, "
          f"IP = {m.ip:.5f} hartree = {m.ip*EV:.3f} eV")
    print(f"  J {t['J']:.4f}, J_SR {t['Jsr']:.4f}, fxc {t['f']:.4f}, R {t['R']:.4f}, "
          f"S {S:.4f}, kappa {t['k']:.4f} hartree")
    print(f"  P {t['P']:.5f} bohr^-3, S/P {S/t['P']:.3f} hartree bohr^3, S/J {S/t['J']:.3f}")
    print(f"  w=0: kappa {lda['k']:.4f} hartree, L*kappa {m.L*lda['k']:.3f} hartree bohr, "
          f"naive w {SP/2*lda['k']:.4f} 1/bohr")
assert res[0][0] > res[1][0] > res[2][0]      # tuned w falls
assert res[0][1] < res[1][1] < res[2][1]      # screening outgrows the local measure P
assert res[0][2] < res[1][2] < res[2][2] and res[0][3] > res[1][3] > res[2][3]

# ---- wire model ----
b, g, alpha, eps, Rc = 2.0, 0.5, 100.0, 3.0, 6.0
eta = 1-1/eps
print(f"wire: b = {b} bohr, g = {g}, alpha = {alpha} bohr^2, eps = {eps}, eta = {eta:.4f}, Rc = {Rc} bohr")
wfull = lambda x: SP/b*erfcx(x/b)
T80, W80 = gl(80, 0, 1); X8, W8 = gl(8, 0, 1)
def wsr(x, w):
    t = w*T80
    return wfull(x)-2/SP*w*np.exp(-np.outer(x, t)**2)@(W80/(1+(t*b)**2))
for x in (0.3, 2.0, 7.0):    # kernel from its definition: average over transverse separation
    ref = quad(lambda r: 2*r/b**2*np.exp(-r*r/b**2)*erfc(0.3*np.hypot(x, r))/np.hypot(x, r), 0, 14)[0]
    assert abs(ref-wsr(np.array([x]), 0.3)[0]) < 1e-8
A_uni = lambda u: 1-u
A_sin = lambda u: (1-u)*(1+0.5*np.cos(2*np.pi*u))+3/(4*np.pi)*np.sin(2*np.pi*u)
for u in (0.0, 0.3, 0.8):
    ref = quad(lambda x: 4*(np.sin(np.pi*x)*np.sin(np.pi*(x+u)))**2, 0, 1-u)[0]
    assert abs(ref-A_sin(u)) < 1e-10
def LJ(L, w, A):             # L*J_SR by real-space quadrature (w = 0 gives the full J)
    top = L if w == 0 else min(L, 7/w)
    ed = np.r_[0, np.geomspace(0.05, top, 36)]; d = np.diff(ed)[:, None]
    x = (ed[:-1, None]+d*X8).ravel()
    return 2*np.sum((d*W8).ravel()*A(x/L)*wsr(x, w))
si, ci = sici(2*np.pi); cin = GAM+np.log(2*np.pi)-ci
Cs = 1.5*GAM-cin-2+1.5*si/np.pi
for A, form, tol, nm in ((A_uni, 2*np.log(2e4/b)+GAM-2, 1e-3, 'uniform'),
                         (A_sin, 3*np.log(2e4/b)+Cs, 1e-4, 'sin^2')):
    assert abs(LJ(1e4, 0, A)-form) < tol
    print(f"L*J at L = 1e4 bohr, {nm}: quadrature {LJ(1e4, 0, A):.4f}, formula {form:.4f} hartree bohr")
print(f"constants: gamma-2 = {GAM-2:.4f}, sin^2 constant = {Cs:.4f}")
w = 0.3; lg = np.log(1+1/(w*b)**2)
form = lg-2/(SP*200)*(1/w-b*np.arctan(1/(w*b)))
assert abs(LJ(200, w, A_uni)-form) < 1e-6 and abs(LJ(2000, w, A_sin)-1.5*lg) < 1e-4
print(f"w = 0.3 1/bohr: ln term {lg:.5f}; uniform L = 200 bohr: L*J_SR {LJ(200, w, A_uni):.5f}, formula {form:.5f}")
sl = (LJ(2000, w+1e-4, A_sin)-LJ(2000, w-1e-4, A_sin))/2e-4
assert abs(sl/(-3/(w*(1+(w*b)**2)))-1) < 1e-3
print(f"L*dJ_SR/dw (sin^2, L = 2000 bohr, w = 0.3) = {sl:.4f} hartree bohr^2")

def LSpar(L, al, N):         # L * lowering of curvature by longitudinal polarization
    h = L/N; ed = np.arange(N+1)/N; q = np.diff(ed-np.sin(2*np.pi*ed)/(2*np.pi))
    t, wt = gl(24, 0, 1); k = np.arange(N)[:, None]
    W = toeplitz((wfull(abs(k+t)*h)+wfull(abs(k-t)*h))@(wt*(1-t)))
    WB = W[:, 1:]-W[:, :-1]; r = WB.T@q
    return L*r@np.linalg.solve(WB[1:]-WB[:-1]+h/al*np.eye(N-1), r)
L = 100.0; xs, wx = gl(60, 0, L); t, wt = gl(200, 0, 1); fld = []
dn = lambda x: 2*np.pi/L**2*np.sin(2*np.pi*x/L)
for x in xs:
    fld.append(x*wt@(dn(x*t)*wfull(x-x*t))+(L-x)*wt@(dn(x+(L-x)*t)*wfull((L-x)*t)))
assert abs(LSpar(L, 0.01, 400)/(L*0.01*wx@np.array(fld)**2)-1) < 1e-2   # weak limit alpha int E^2
def Lphi(L):
    xi = np.sqrt(1+4*Rc**2/L**2)
    return np.log((xi+1)**2*L**2/(4*Rc**2))   # ln((xi+1)/(xi-1)) without cancellation
for th in (0.0, 0.5, 1.2, np.pi/2):           # confocal spheroid is an equipotential
    px, py = np.hypot(15, Rc)*np.cos(th), Rc*np.sin(th)
    assert abs(quad(lambda x: 1/np.hypot(x-px, py), -15, 15)[0]-Lphi(30.0)) < 1e-8
root = lambda L, A, tg: np.exp(brentq(lambda y: LJ(L, np.exp(y), A)-tg, np.log(1e-8), np.log(5), xtol=1e-9))
winf = 1/(b*np.sqrt(np.exp(g)-1))
print(f"w_inf = {winf:.4f} 1/bohr")
print("L/bohr | w* local | L*S_par | w* polarizable | L*S diel | w* diel (w in 1/bohr, L*S in hartree bohr)")
tab = []
for L in (10., 20., 30., 60., 100., 200., 600., 2000., 6000.):
    sp = LSpar(L, alpha, 600 if L > 1000 else 300); sd = eta*Lphi(L)+g
    tab.append((L, root(L, A_sin, 1.5*g), sp, root(L, A_sin, 1.5*g+sp), sd, root(L, A_uni, sd)))
    print("%6.0f | %.4f | %.4f | %.4f | %.4f | %.5f" % tab[-1])
tab = np.array(tab)
assert np.all(np.diff(tab[:, 1]) > 0) and abs(tab[-1, 1]/winf-1) < 1e-4
assert tab[3, 3] < 0.8*tab[0, 3] and 0 < np.argmin(tab[:, 3]) < len(tab)-1
assert abs(tab[-1, 3]/winf-1) < 0.03 and 1/9 < tab[-1, 2]/tab[-2, 2] < 0.25
assert np.all(np.diff(tab[:, 5]) < 0)
w6, w7 = [root(L, A_uni, eta*Lphi(L)+g) for L in (1e6, 1e7)]
law = np.exp(-g/2)/b*(1e7/Rc)**(-eta); slope = np.log10(w7/w6)
assert abs(slope+eta) < 5e-3 and abs(w7/law-1) < 5e-3
print(f"dielectric: w*(1e7 bohr) = {w7:.4e}, power law {law:.4e} 1/bohr, log slope {slope:.4f}")

# ---- uniformly charged dielectric sphere of radius Rs ----
pair = lambda r: 3*r*(1-0.75*r+r**3/16)       # pair-distance density divided by r, unit ball
inside = quad(lambda r: r**4, 0, 1)[0]; outside = quad(lambda r: r**-2, 1, np.inf)[0]
assert abs(quad(pair, 0, 2)[0]-inside-outside) < 1e-10
ss = brentq(lambda s: quad(lambda r: pair(r)*erfc(s*r), 0, 2)[0]-eta*inside, 0.1, 20)
print(f"sphere: Rs*J = {inside+outside:.4f}, Rs*S = {eta*inside:.4f} hartree bohr, w*Rs = {ss:.4f}")
for Rs in (10.0, 40.0):
    ed = np.linspace(0, 300/Rs, 301); d = ed[1]
    k = (ed[:-1, None]+d*X8).ravel(); wk = np.tile(d*W8, 300)
    ff = (3*spherical_jn(1, k*Rs)/(k*Rs))**2
    wr = brentq(lambda w: 2/np.pi*wk@(ff*-np.expm1(-k*k/(4*w*w)))-eta*inside/Rs, 1e-3, 2)
    assert abs(wr*Rs-ss) < 1e-4
    print(f"  Fourier road, Rs = {Rs:.0f} bohr: w* = {wr:.5f} 1/bohr")
print("all assertions hold")
```

It prints:

```
1 hartree = 27.2114 eV, 1 angstrom = 1.88973 bohr
LC-LDA/STO-3G, C=C 1.34, C-C 1.46, C-H 1.09 angstrom, 120 deg, grid (30,86)
ethylene w=0: E(1)-E(0) = -0.36095, int eps df = -0.36095 hartree
  eps(1) = -0.17271, eps+IP = 0.18824, kappa/2 = 0.19094 hartree
ethylene: L = 2.532 bohr, w* = 0.5633 1/bohr, 1/w* = 1.775 bohr, IP = 0.36438 hartree = 9.915 eV
  J 0.5074, J_SR 0.1204, fxc -0.0446, R 0.0729, S 0.1174, kappa 0.0030 hartree
  P 0.02588 bohr^-3, S/P 4.537 hartree bohr^3, S/J 0.231
  w=0: kappa 0.3819 hartree, L*kappa 0.967 hartree bohr, naive w 0.3384 1/bohr
butadiene kappa check: response 0.00196, finite diff 0.00196 hartree
butadiene: L = 6.873 bohr, w* = 0.4577 1/bohr, 1/w* = 2.185 bohr, IP = 0.29678 hartree = 8.076 eV
  J 0.3606, J_SR 0.0871, fxc -0.0273, R 0.0578, S 0.0851, kappa 0.0020 hartree
  P 0.01519 bohr^-3, S/P 5.606 hartree bohr^3, S/J 0.236
  w=0: kappa 0.2854 hartree, L*kappa 1.962 hartree bohr, naive w 0.2530 1/bohr
hexatriene: L = 11.405 bohr, w* = 0.3946 1/bohr, 1/w* = 2.534 bohr, IP = 0.25992 hartree = 7.073 eV
  J 0.2967, J_SR 0.0732, fxc -0.0202, R 0.0504, S 0.0706, kappa 0.0026 hartree
  P 0.01102 bohr^-3, S/P 6.407 hartree bohr^3, S/J 0.238
  w=0: kappa 0.2369 hartree, L*kappa 2.702 hartree bohr, naive w 0.2100 1/bohr
wire: b = 2.0 bohr, g = 0.5, alpha = 100.0 bohr^2, eps = 3.0, eta = 0.6667, Rc = 6.0 bohr
L*J at L = 1e4 bohr, uniform: quadrature 16.9983, formula 16.9979 hartree bohr
L*J at L = 1e4 bohr, sin^2: quadrature 24.7363, formula 24.7363 hartree bohr
constants: gamma-2 = -1.4228, sin^2 constant = -2.8947
w = 0.3 1/bohr: ln term 1.32914; uniform L = 200 bohr: L*J_SR 1.32196, formula 1.32196
L*dJ_SR/dw (sin^2, L = 2000 bohr, w = 0.3) = -7.3529 hartree bohr^2
w_inf = 0.6208 1/bohr
L/bohr | w* local | L*S_par | w* polarizable | L*S diel | w* diel (w in 1/bohr, L*S in hartree bohr)
    10 | 0.6056 | 1.1419 | 0.2792 | 1.5113 | 0.23005
    20 | 0.6169 | 1.6932 | 0.2347 | 2.2117 | 0.15518
    30 | 0.6191 | 1.9808 | 0.2134 | 2.6963 | 0.12007
    60 | 0.6204 | 2.2487 | 0.1961 | 3.5833 | 0.07659
   100 | 0.6206 | 2.1141 | 0.2079 | 4.2560 | 0.05495
   200 | 0.6207 | 1.4457 | 0.2742 | 5.1766 | 0.03505
   600 | 0.6208 | 0.4050 | 0.4643 | 6.6404 | 0.01717
  2000 | 0.6208 | 0.0631 | 0.5894 | 8.2455 | 0.00782
  6000 | 0.6208 | 0.0101 | 0.6155 | 9.7103 | 0.00380
dielectric: w*(1e7 bohr) = 2.7645e-05, power law 2.7701e-05 1/bohr, log slope -0.6656
sphere: Rs*J = 1.2000, Rs*S = 0.1333 hartree bohr, w*Rs = 2.0236
  Fourier road, Rs = 10 bohr: w* = 0.20236 1/bohr
  Fourier road, Rs = 40 bohr: w* = 0.05059 1/bohr
all assertions hold
```
